# Rode's Iteration for Polar-Optical-Phonon Mobility in Bulk GaAs

For electrons scattered by polar optical phonons of one energy $\hbar\omega$, the low-field response obeys

$$\Gamma(E)\Lambda(E)=v(E)+B_+(E)\Lambda(E+\hbar\omega)+B_-(E)\Lambda(E-\hbar\omega). \tag{1}$$

Here $v$ is the group speed, $\Gamma$ the total out-scattering rate, $B_\pm$ the in-scattering coefficients and $\Lambda$ a response length. Rode's iteration starts from $\Lambda=0$, puts the old $\Lambda$ on the right and divides by $\Gamma$. With rough GaAs parameters at 300 K it converges to a mobility of 9702 cm²/Vs, and direct solution of the linear system gives the same value.

Two simpler schemes fail. Dropping the $B$ terms gives 5467 cm²/Vs, 44 % below the converged value. Replacing $\Gamma$ by a momentum-loss rate gives 14062 cm²/Vs, 45 % above it. The derivation shows what each discards.

## The linear equation

Take one isotropic valley, a uniform steady field of magnitude $F$, and phonons in equilibrium at temperature $T$. Let $z$ point along the force on the electron, of magnitude $eF$, and let $\theta$ be the angle between $\mathbf k$ and $z$. Write

$$f=f_0+f_0(1-f_0)\phi,\qquad \phi=\frac{eF}{k_BT}\Lambda(E)\cos\theta .$$

Since $\partial f_0/\partial E=-f_0(1-f_0)/k_BT$, the driving term to first order in $F$ is

$$\frac{eF}{\hbar}\frac{\partial f_0}{\partial k_z}=-\frac{eF}{k_BT}\,v\cos\theta\, f_0(1-f_0).$$

It equals the collision term

$$\sum_{\mathbf k'}\left[W(\mathbf k'\to\mathbf k)f'(1-f)-W(\mathbf k\to\mathbf k')f(1-f')\right].$$

Detailed balance makes the two equilibrium fluxes equal:

$$W(\mathbf k'\to\mathbf k)f_0'(1-f_0)=W(\mathbf k\to\mathbf k')f_0(1-f_0')\equiv R.$$

To first order the incoming flux is $R[1+(1-f_0')\phi'-f_0\phi]$ and the outgoing flux is $R[1+(1-f_0)\phi-f_0'\phi']$. Their difference is $R(\phi'-\phi)$. Dividing both sides by $(eF/k_BT)f_0(1-f_0)$ gives

$$-v\cos\theta=\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')\frac{1-f_0'}{1-f_0}\left(\Lambda'\cos\theta'-\Lambda\cos\theta\right).$$

Let $\alpha$ be the angle between $\mathbf k$ and $\mathbf k'$, and $\chi$ the azimuth of $\mathbf k'$ about $\mathbf k$. Then

$$\cos\theta'=\cos\theta\cos\alpha+\sin\theta\sin\alpha\cos\chi .$$

The rate does not depend on $\chi$, so the last term averages to zero. The common factor $\cos\theta$ cancels and (1) follows. $\Gamma$ sums the rates, and $B_\pm$ sums them with weight $\cos\alpha$ for absorption ($+$) and emission ($-$). Both carry the Pauli factor, which tends to one for non-degenerate electrons, the main case below.

The drift speed is the average of $v\cos\theta$. With $\langle\cos^2\theta\rangle=1/3$ and density of states $D\propto k^2/v$,

$$\mu=\frac{e}{3k_BT}\,\frac{\int D\,v\Lambda f_0(1-f_0)\,dE}{\int D f_0\,dE}. \tag{2}$$

## What the naive schemes leave out

Define the vector $\boldsymbol\Lambda(\mathbf k)=\Lambda(E)\hat{\mathbf k}$. For non-degenerate electrons, (1) divided by $\Gamma$ reads

$$\boldsymbol\Lambda(\mathbf k)=\frac{\mathbf v}{\Gamma}+\sum_{\mathbf k'}\frac{W(\mathbf k\to\mathbf k')}{\Gamma}\boldsymbol\Lambda(\mathbf k').$$

The first term is the mean displacement in one free flight. The second averages what follows over the possible final states. Thus $\boldsymbol\Lambda$ is the mean total displacement of an electron launched from $\mathbf k$ with no field, and (2) becomes

$$\mu=\frac{e}{3k_BT}\int_0^\infty\langle\mathbf v(0)\cdot\mathbf v(t)\rangle\,dt. \tag{3}$$

Omitting in-scattering keeps the first flight and forgets that the next one tends to go forward. Iteration $i$ includes the first $i$ flights, so each pass restores one more piece of the velocity memory.

The other shortcut assigns one relaxation time to both ends of a transition. Setting $\Lambda(E')/v(E')=\Lambda(E)/v(E)$ in (1) gives $\Lambda=v/\Gamma_m$, where

$$\Gamma_m=\Gamma-B_+\frac{v(E+\hbar\omega)}{v(E)}-B_-\frac{v(E-\hbar\omega)}{v(E)} .$$

This would be harmless for elastic scattering, where the two energies coincide. Here an absorption can carry an electron from below the emission threshold to above it, where $\Lambda/v$ is much shorter.

## Coefficients for the polar interaction

The coupling strength follows from the dielectric response. Let the lattice modes couple linearly, with matrix element $M_q$, to a static charge whose number density has Fourier component $\rho_q$. Completing the square in the oscillator coordinates lowers the energy by $\sum_q|M_q|^2|\rho_q|^2/\hbar\omega$. This must equal the drop in Coulomb energy $\sum_q e^2|\rho_q|^2/(2V\varepsilon_0\varepsilon q^2)$ when $\varepsilon$ changes from $\varepsilon_\infty$ to $\varepsilon_s$. Hence

$$|M_q|^2=\frac{C}{Vq^2},\qquad C=\frac{e^2\hbar\omega}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

The golden rule multiplies this by $(2\pi/\hbar)\,n\,\delta(E'-E\mp\hbar\omega)$, with $n=N$ for absorption, $n=N+1$ for emission and $N=1/(e^{\hbar\omega/k_BT}-1)$. Spin is conserved, so

$$\sum_{\mathbf k'}\to\frac{V}{(2\pi)^3}\,2\pi\int k'^2dk'\int_{-1}^{1}d(\cos\alpha).$$

The delta function gives $1/(\hbar v')$, and the prefactor becomes $Cnk'^2/(2\pi\hbar^2v')$. With $q^2=k^2+k'^2-2kk'\cos\alpha$ and $L=\ln[(k+k')/|k-k'|]$, the angular integrals are

$$J_0=\int_{-1}^{1}\frac{dc}{q^2}=\frac{L}{kk'},\qquad
J_1=\int_{-1}^{1}\frac{c\,dc}{q^2}=\frac1{kk'}\left[\frac{k^2+k'^2}{2kk'}L-1\right].$$

For $J_1$, substitute $c=(k^2+k'^2-q^2)/(2kk')$: the first part gives $(k^2+k'^2)J_0/(2kk')$ and the second gives $-2/(2kk')$.

For a parabolic band $k'^2/v'=mk'/\hbar$. Put $x=E/\hbar\omega$, $x'=x\pm1$, $k_\omega=\sqrt{2m\omega/\hbar}$ and $W_0=Cm/(\pi\hbar^3k_\omega)$. Each channel then has

$$\Gamma_n=\frac{W_0n}{2\sqrt x}L,\qquad B_n=\frac{W_0n}{2\sqrt x}\left[\frac{x+x'}{2\sqrt{xx'}}L-1\right]. \tag{4}$$

For absorption $L=2\,\mathrm{arsinh}\sqrt x$. For emission, possible when $x>1$, $L=2\,\mathrm{arcosh}\sqrt x$.

The reduction was tested at $E=54$ meV by integrating over final $k'$ and angle with a Gaussian of width 0.2 meV in place of the delta function. That test used the nonparabolic band described below; all four coefficients agreed within $5\times10^{-4}$ relative to the broadened integrals.

## A grid that follows the phonon

Equation (1) connects $E$ to $E\pm\hbar\omega$ and to nothing else. On an arbitrary energy grid the partner energies fall between nodes and require interpolation, which is poor near threshold: there $\mathrm{arcosh}\sqrt x\approx\sqrt{x-1}$, with infinite slope. Choose instead

$$E_n=\varepsilon+n\hbar\omega,\qquad 0<\varepsilon<\hbar\omega,\quad n=0,1,2,\ldots$$

Each offset $\varepsilon$ defines a separate ladder, and its equations are tridiagonal:

$$-B_-(E_n)\Lambda_{n-1}+\Gamma(E_n)\Lambda_n-B_+(E_n)\Lambda_{n+1}=v(E_n).$$

On the bottom rung $B_-=0$. At the top the ladder is cut by dropping the in-scattering from above.

The energy integral runs over offsets and sums over rungs. Setting $\varepsilon=\hbar\omega s^2$, so that $d\varepsilon=2\hbar\omega s\,ds$, turns the threshold square root into a term linear in $s$. The calculation uses 64 Gauss–Legendre values of $s$ and 30 rungs. Going to 110 offsets and 42 rungs changes the 300 K mobility by a relative $2\times10^{-15}$, which is rounding error.

The algorithm is then:

1. Build $v$, $\Gamma$ and $B_\pm$ on every rung, and set $\Lambda=0$.
2. Compute $\Lambda_n^{\rm new}=(v_n+B_{+,n}\Lambda_{n+1}+B_{-,n}\Lambda_{n-1})/\Gamma_n$ from the old values.
3. Repeat until $\Lambda$ settles, then evaluate (2).

Detailed balance also imposes a useful symmetry. For non-degenerate electrons in a parabolic band $D\propto k$, so the factor $1/\sqrt x$ in (4) cancels and the rest is symmetric in $k$ and $k'$. Since $Ne^{-E/k_BT}=(N+1)e^{-(E+\hbar\omega)/k_BT}$,

$$D(E)f_0(E)B_+(E)=D(E+\hbar\omega)f_0(E+\hbar\omega)B_-(E+\hbar\omega).$$

A misplaced phonon factor or rung index would break this equality. It held to a relative $10^{-7}$ for the ten lowest pairs of rungs on all 64 ladders.

## Why the iteration converges

The weight $1/q^2$ is largest in the forward direction, so each open channel has $B>0$. Since $\cos\alpha<1$ except at one angle, $B_++B_-<\Gamma$. Positivity makes the iterates grow monotonically: the first exceeds zero, and every later increment is a positive operator acting on the previous increment.

Let $r$ be the largest value of $(B_++B_-)/\Gamma$ on the grid, and $\delta_i$ the largest error in $\Lambda$ after $i$ passes. Subtracting the solution from the iteration gives $\delta_i\le r\delta_{i-1}$, hence $\delta_i\le r^i\delta_0$. The last change $\Delta_i$ is not itself the error. From $\delta_{i-1}\le\Delta_i+\delta_i$ one finds

$$\delta_i\le\frac{r}{1-r}\Delta_i .$$

Here $r=0.791$, so the error can be up to 3.8 times the last change.

This bound is set high on the ladder. For $x\gg1$, (4) gives a mean cosine $B_n/\Gamma_n\approx1-1/L$ with $L\approx\ln4x$. At $x=30$ this is 0.79. A longer ladder pushes $r$ slowly towards one, but the added rungs hold a negligible share of the electrons. The bound is a worst case over all rungs, and the mobility settles faster:

| Pass | Mobility (cm²/Vs) | Shortfall from converged value |
|---:|---:|---:|
| 1 | 5467 | 44 % |
| 2 | 7554 | 22 % |
| 3 | 8688 | 10 % |
| 5 | 9447 | 2.6 % |
| 10 | 9693 | 0.10 % |
| 15 | 9702 | 0.004 % |

Between passes 10 and 15 the shortfall falls from $9.63\times10^{-4}$ to $3.67\times10^{-5}$, an average factor of 0.52 per pass. Stopping when the largest change in $\Lambda$ is below $10^{-13}$ of its maximum takes 80 passes, far more than the mobility needs.

## The direct solve and an independent walk

The direct solution inverts the tridiagonal system ladder by ladder. Its coefficients were computed separately, by quadrature in $\ln q$. From $q\,dq=-kk'\,dc$ it follows that $|dc|/q^2=d(\ln q)/(kk')$, so the singular-looking weight becomes uniform.

The mobilities from iteration and direct solve differ by a relative $2\times10^{-15}$. The largest difference in $\Lambda$ is $1.4\times10^{-12}$ of its maximum. This verifies the iteration and the angular integrals, but both calculations assume (1).

Equation (3) provides a route without $B_\pm$. A walk of 300,000 electrons starts from the thermal distribution with no field. Each flight contributes its mean duration, each collision chooses absorption or emission by its rate, $\ln q$ is drawn uniformly between its limits, and the azimuth is random. After 45 collisions per electron the result is $9678\pm65$ cm²/Vs, where the uncertainty is one standard error. The ladder result lies 0.4 standard errors away.

For one phonon energy the direct solve is the simpler production method. The iteration remains useful when several phonon energies link many grid points and the matrix is no longer a set of short chains.

## Reading one ladder

The example takes $m=0.067m_0$, $\hbar\omega=36$ meV, $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$. At 300 K these give $N=0.331$ and $W_0=7.83$ ps⁻¹. On the ladder starting at 18 meV:

| $E$ (meV) | $v$ (nm/ps) | $\Gamma$ (ps⁻¹) | $B_+$ (ps⁻¹) | $B_-$ (ps⁻¹) | $\Lambda$ (nm) |
|---:|---:|---:|---:|---:|---:|
| 18 | 307.4 | 2.410 | 0.953 | 0 | 185.8 |
| 54 | 532.5 | 7.781 | 1.195 | 2.214 | 147.3 |
| 90 | 687.4 | 8.826 | 1.238 | 3.726 | 169.5 |

On the bottom rung the first pass gives $307.4/2.410=127.6$ nm. The converged equation gives

$$\Lambda_0=\frac{307.4+0.953(147.3)}{2.410}=185.8\ \text{nm}.$$

On the next rung both neighbours contribute:

$$\Lambda_1=\frac{532.5+1.195(169.5)+2.214(185.8)}{7.781}=147.3\ \text{nm}.$$

The faster electron at 54 meV has the shorter response length because it can emit a phonon. In treating absorption from 18 meV, the momentum-loss scheme instead assumes that the response length grows in proportion to the speed. At 18 meV it therefore gives

$$\Gamma_m=2.410-0.953\,\frac{532.5}{307.4}=0.759\ \text{ps}^{-1},$$

and hence $\Lambda=405$ nm, more than twice the solution. At 54 meV the same formula gives $\Gamma_m=4.96$ ps⁻¹ and $\Lambda=107$ nm, which is too short. The errors have opposite signs on these two rungs; in the full integral the overestimate wins.

## The cold limit

Let $t=k_BT/\hbar\omega\ll1$. Nearly all electrons then lie below threshold and wait for a rare absorption. Expanding $\mathrm{arsinh}$ gives

$$\Gamma(E)=W_0N\frac{\mathrm{arsinh}\sqrt x}{\sqrt x}\approx W_0N\left(1-\frac x6\right).$$

After absorption, emission follows rapidly and returns the electron to $E$. Put $\rho=k/k'\approx\sqrt x$. Then $L\approx2\rho+2\rho^3/3$, and the bracket in (4) becomes $(1+\rho^2)(1+\rho^2/3)-1\approx4\rho^2/3$. The mean cosine of each event is therefore $2\rho/3$, and the pair retains a fraction $4x/9$ of the original direction. The flight between the two events adds a relative amount of order $N/\sqrt x$, exponentially small at thermal energies. Thus

$$\Lambda\left(1-\frac{4x}{9}\right)\approx\frac{v}{\Gamma},\qquad
\Lambda\approx\frac{v}{W_0N}\left(1+\frac{11x}{18}\right),$$

because $4/9+1/6=11/18$.

In (2), $Dv^2\propto x^{3/2}$. With the Boltzmann factor the weighted mean of $x$ is $5t/2$, while the leading term uses $\langle v^2\rangle=3k_BT/m$. The result is

$$\mu\approx\frac{e}{mW_0N}\left(1+\frac{55}{36}\,\frac{k_BT}{\hbar\omega}\right).$$

Direct solutions at $t=0.01$ and $0.005$, extrapolated to $t=0$, give a slope of 1.5276 against the derived 1.5278.

At 300 K, $t=0.72$ and the correction would exceed the leading term, so the expansion does not apply. The full solution gives 22,580 cm²/Vs at 200 K and 6498 cm²/Vs at 400 K. Between 200 and 300 K this corresponds to $\mu\propto T^{-2.1}$, and between 300 and 400 K to $T^{-1.4}$: no single power law fits the range.

## What real GaAs adds

The parameters are rough typical values for GaAs, and the digits quoted belong to the model, not to the material. The polar mobility is proportional to $1/(1/\varepsilon_\infty-1/\varepsilon_s)$, so changing $\varepsilon_s$ from 12.9 to 13.1 alone lowers it by 8 %, to 8957 cm²/Vs. Further effects were sized at 300 K for an electron density of $10^{15}$ cm⁻³, with the other parameters fixed:

- **Nonparabolicity:** $E(1+aE)=\hbar^2k^2/2m$ with $a=(1-m/m_0)^2/E_g=0.613$ eV⁻¹ for $E_g=1.42$ eV, including the Kane overlap of the Bloch states, changes the mobility by $-5.2$ %.
- **Acoustic phonons:** quasi-elastic, isotropic deformation-potential scattering with 7 eV, 5360 kg/m³ and 5200 m/s gives $-6.3$ %.
- **Ionised impurities:** screened Coulomb scattering in the Born approximation, with impurity density equal to electron density, gives $-3.5$ %.
- **Degeneracy:** the Pauli factors give $-0.04$ %.

Together they lower the mobility to 8274 cm²/Vs, or by 14.7 %. In this combined calculation the acoustic and impurity rates use the nonparabolic density of states but omit the Kane overlap; including it there would raise the result by about 0.6 %, to 8324 cm²/Vs. The measured room-temperature mobility of high-purity GaAs is roughly 8000 to 9000 cm²/Vs, so the extended model is of the right size. That is no precise validation, since the parameters are rough and piezoelectric scattering is absent; with a typical coupling coefficient of 0.052 it would lower the mobility by a further 3 to 4 %. Compensation or heavier doping would add impurities beyond this estimate.

Two other omissions are small here. The squared ratio of the inverse screening length to $k_\omega$ is $9\times10^{-4}$. With an L-valley offset of 0.29 eV and density-of-states mass of $0.56m_0$, the L-to-Γ population ratio is $3\times10^{-4}$.

The assumption that transistor channels readily break is the weak field. Equating the power $e\mu F^2$, with $\mu$ held at 9702 cm²/Vs, to the phonon energy loss of a Maxwellian at 330 K gives an estimate of $F\approx1.1$ kV/cm for 10 % electron heating. No finite-field distribution was computed here. At fields near or above this estimate the linear mobility cannot be relied on to give the velocity, and the full field-dependent distribution is needed.

The golden rule also has a limit. The dimensionless coupling $W_0/2\omega=0.072$ is small, but at 54 meV $\hbar\Gamma$ is about 5 meV, not negligible beside the 36 meV phonon. The sharp emission threshold is therefore an idealisation whose effect on the mobility has not been sized.

## Calculated quantities

```
mass 0.067 m0; phonon 36.0 meV
dielectric constants 10.9, 12.9; T 300 K
phonon occupation N = 0.3306
rate scale W0 = 7.829 1/ps
Froehlich coupling W0/(2 omega) = 0.0716
one ladder: E meV; v 1e5 m/s; rates and coefficients 1/ps
E 18.0, v 3.074, absorb 2.410, emit 0.000
  in_up 0.953, in_down 0.000, first L 127.55 nm, final L 185.80 nm
E 54.0, v 5.325, absorb 2.180, emit 5.601
  in_up 1.195, in_down 2.214, first L 68.43 nm, final L 147.34 nm
E 90.0, v 6.874, absorb 2.028, emit 6.798
  in_up 1.238, in_down 3.726, first L 77.89 nm, final L 169.49 nm
iteration 1: 5466.723 cm2/Vs, remaining 4.37e-01
iteration 2: 7554.356 cm2/Vs, remaining 2.21e-01
iteration 3: 8688.085 cm2/Vs, remaining 1.05e-01
iteration 4: 9176.797 cm2/Vs, remaining 5.42e-02
iteration 5: 9447.399 cm2/Vs, remaining 2.63e-02
iteration 6: 9568.395 cm2/Vs, remaining 1.38e-02
iteration 8: 9667.245 cm2/Vs, remaining 3.61e-03
iteration 10: 9692.920 cm2/Vs, remaining 9.63e-04
iteration 15: 9701.910 cm2/Vs, remaining 3.67e-05
iterations to strict stop: 80
contraction bound per iteration: 0.7908
converged mobility: 9702.266 cm2/Vs = 0.97023 m2/Vs
direct-solve mobility: 9702.266 cm2/Vs
relative mobility difference: 1.8e-15
largest scaled L difference: 1.4e-12
finer-grid relative change: 2.4e-15
random walk: 9678 +/- 65 cm2/Vs
momentum-loss-rate mobility: 14062.1 cm2/Vs
cold slope: 1.5276; derived 1.5278
mobility at 200 K: 22584.3 cm2/Vs
mobility at 400 K: 6497.6 cm2/Vs
density for neglected effects: 1.0e+15 cm^-3
Kane nonparabolicity: 0.613 1/eV; gap 1.42 eV
acoustic: 7.0 eV, 5360 kg/m3, 5200 m/s
nonparabolic band: 9199.0 cm2/Vs, -5.187 %
acoustic phonons: 9092.7 cm2/Vs, -6.283 %
ionised impurities: 9359.1 cm2/Vs, -3.537 %
degeneracy: 9698.5 cm2/Vs, -0.039 %
all four together: 8274.0 cm2/Vs, -14.721 %
screening (beta/k_w)^2: 8.57e-04
L valley: offset 0.29 eV, DOS mass 0.56 m0
L/Gamma population ratio: 3.25e-04
field for 10 % electron heating: 1.068 kV/cm
```
